# Fine-structure lines of O2 near 60 GHz and at 118.75 GHz: verification in Python

```python
# Fine structure of O2 (triplet Sigma, S = 1, only odd N), result under test:
#   H = B N^2 + 2 lam [(n.S)^2 - 2/3] + gam N.S,   b = B - gam/2
#   nu_plus(N)  = E(N,J=N)-E(N,J=N+1) = lam+gam/2-B(2N+3)+R(N+1)
#   nu_minus(N) = E(N,J=N)-E(N,J=N-1) = lam+gam/2+B(2N-1)-R(N-1)
#   R(J) = sqrt((b-lam)^2+4 b^2 J(J+1)) for J>0, but R(0) = b-lam (signed),
#   so that nu_minus(1) = 2 lam + gam.
# n: unit vector along the axis; N: rotation; J = N+S; energies in cm^-1.
# Independent road: H is built from spherical-harmonic matrices of n and N
# in the product basis |N,M_N>|M_S> with total projection zero.
import numpy as np
from scipy import sparse, constants as const

B, LAM, GAM = 1.438, 1.985, -0.0084
TEMPERATURE = 300.0
GHZ = const.c * 100 / 1e9
KELVIN = const.h * const.c * 100 / const.k
N_MAX, N_TOP = 30, 25
ODD = range(1, N_TOP + 1, 2)

# ---------- operators from their definitions ----------
rot = [(n, m) for n in range(N_MAX + 1) for m in range(-n, n + 1)]
pos = {state: i for i, state in enumerate(rot)}
dim = len(rot)
raise_N = sparse.lil_matrix((dim, dim))
cos_theta = sparse.lil_matrix((dim, dim))
for (n, m), i in pos.items():
    if m < n:
        raise_N[pos[n, m + 1], i] = np.sqrt(n * (n + 1) - m * (m + 1))
    if n < N_MAX:
        k = pos[n + 1, m]
        value = np.sqrt(((n + 1)**2 - m**2) / (4 * (n + 1)**2 - 1))
        cos_theta[k, i] = cos_theta[i, k] = value
raise_N, n_z = raise_N.tocsr(), cos_theta.tocsr()
n_plus = n_z @ raise_N - raise_N @ n_z       # vector-operator commutator
N_z = sparse.diags([float(m) for n, m in rot])
unit = (n_z @ n_z + 0.5 * (n_plus @ n_plus.T + n_plus.T @ n_plus)).tocsr()
inner = N_MAX**2                              # all states with N < N_MAX
assert abs(unit[:inner, :inner] - sparse.identity(inner)).max() < 1e-11

S_z = np.diag([1.0, 0.0, -1.0])
S_plus = np.sqrt(2) * np.diag([1.0, 1.0], 1)


def dot_spin(v_z, v_plus):
    return (sparse.kron(v_z, S_z) + 0.5 * sparse.kron(v_plus, S_plus.T)
            + 0.5 * sparse.kron(v_plus.T, S_plus)).tocsr()


product = [(n, m, s) for n, m in rot for s in (1, 0, -1)]
keep = [i for i, (n, m, s) in enumerate(product) if n % 2 and m + s == 0]
n_of = np.array([product[i][0] for i in keep])


def select(matrix):
    return matrix.tocsr()[keep][:, keep].toarray()


axis_spin = dot_spin(n_z, n_plus)
AXIS2 = select(axis_spin @ axis_spin)
NS = select(dot_spin(N_z, raise_N))
SPIN_Z = select(sparse.kron(sparse.identity(dim), S_z))
N2 = np.diag(n_of * (n_of + 1.0))
ONE = np.eye(len(keep))
J2 = N2 + 2 * ONE + 2 * NS


def diagonalize(B_, lam, gam):
    H = B_ * N2 + 2 * lam * (AXIS2 - 2 * ONE / 3) + gam * NS
    energies, vectors = np.linalg.eigh(H)
    result = {}
    for energy, v in zip(energies, vectors.T):
        square = v @ J2 @ v
        J = int(round((np.sqrt(1 + 4 * max(square, 0)) - 1) / 2))
        assert abs(square - J * (J + 1)) < 1e-6
        weights = {n: np.sum(v[n_of == n]**2) for n in set(n_of)}
        n = int(max(weights, key=weights.get))
        assert (n, J) not in result
        result[n, J] = (energy, v, weights[n])
    return result


def direct_line(levels, N, sign):
    return levels[N, N][0] - levels[N, N + sign][0]


# ---------- derived formulas ----------
def root(J, B_, lam, gam):
    b = B_ - gam / 2
    if J == 0:
        return b - lam
    return np.sqrt((b - lam)**2 + 4 * b**2 * J * (J + 1))


def line(N, sign, B_=B, lam=LAM, gam=GAM):
    rotation = -B_ * (2 * N + 3) if sign > 0 else B_ * (2 * N - 1)
    return lam + gam / 2 + rotation + sign * root(N + sign, B_, lam, gam)


def parts(N, sign):
    J, b = N + sign, B - GAM / 2
    first = 2*LAM*(N+1)/(2*N+3) if sign > 0 else 2*LAM*N/(2*N-1)
    spin_rotation = -GAM * (N + 1) if sign > 0 else GAM * N
    delta = root(J, B, LAM, GAM) - b * (2*J + 1) + LAM / (2*J + 1)
    return first, spin_rotation, sign * delta


def weight(J):
    b = B - GAM / 2
    half_gap = b * (2*J + 1) - LAM / (2*J + 1)
    return 0.5 * (1 + half_gap / root(J, B, LAM, GAM))


def strength(N, sign):
    pure = N*(2*N+3)/(N+1) if sign > 0 else (N+1)*(2*N-1)/N
    return pure * weight(N + sign)


def asymptotic(N, sign):
    b = B - GAM / 2
    width = 2*N + 3 if sign > 0 else 2*N - 1
    drift = -GAM * (N + 1) if sign > 0 else GAM * N
    return LAM + drift - sign * LAM * (2*b - LAM) / (2*b*width)


# ---------- tests ----------
levels = diagonalize(B, LAM, GAM)
b = B - GAM / 2
for N in ODD:
    assert abs(levels[N, N][0] - (B*N*(N+1) - GAM + 2*LAM/3)) < 1e-9
    block = np.where(n_of == N)[0]
    grid = np.ix_(block, block)
    j_values, states = np.linalg.eigh(J2[grid])
    projections = np.diag(states.T @ AXIS2[grid] @ states)
    expected = [(N-1)/(2*N-1), 1.0, (N+2)/(2*N+3)]
    assert np.allclose(projections, expected, atol=1e-9)
    for sign in (1, -1):
        J = N + sign
        nu = direct_line(levels, N, sign)
        assert nu > 0
        assert abs(nu - line(N, sign)) < 1e-9
        assert abs(nu - sum(parts(N, sign))) < 1e-9
        assert abs(levels[N, J][2] - weight(J)) < 1e-9
        element = levels[N, N][1] @ SPIN_Z @ levels[N, J][1]
        direct_strength = element**2 * (2*N+1) * (2*J+1) / max(N, J)
        assert abs(direct_strength - strength(N, sign)) < 1e-7
        if J > 0:
            a = b * (2*J + 1)
            next_term = sign * -(LAM*(2*b - LAM))**2 / (8*a**3)
            ratio = (nu - asymptotic(N, sign)) / next_term
            assert abs(ratio - 1) < 0.03
for J in range(2, N_TOP + 1, 2):              # coupling of N=J-1 and N=J+1
    pair = []
    for N in (J - 1, J + 1):
        block = np.where(n_of == N)[0]
        j_values, states = np.linalg.eigh(J2[np.ix_(block, block)])
        full = np.zeros(len(keep))
        full[block] = states[:, np.argmin(abs(j_values - J*(J+1)))]
        pair.append(full)
    coupling = abs(pair[0] @ (2 * LAM * AXIS2) @ pair[1])
    assert abs(coupling - 2*LAM*np.sqrt(J*(J+1))/(2*J+1)) < 1e-9

isolated = direct_line(levels, 1, -1)
assert abs(isolated - (2*LAM + GAM)) < 1e-10
doubled_B = diagonalize(2 * B, LAM, GAM)
assert abs(direct_line(doubled_B, 1, -1) - isolated) < 1e-10
assert abs(direct_line(doubled_B, 1, 1) - direct_line(levels, 1, 1)) > 0.01

band_keys = [(N, s) for N in ODD for s in (1, -1) if (N, s) != (1, -1)]
band = np.sort([GHZ * direct_line(levels, N, s) for N, s in band_keys])
assert 50 < band[0] and band[-1] < 70 and GHZ * isolated > 110
no_gamma = diagonalize(B, LAM, 0.0)
flat = {key: direct_line(no_gamma, *key) for key in band_keys}
assert all(s * (LAM - flat[N, s]) > 0 for N, s in band_keys)
for s, start in ((1, 1), (-1, 3)):
    distance = [abs(flat[N, s] - LAM) for N in range(start, N_TOP + 1, 2)]
    assert np.all(np.diff(distance) < 0)
flat_band = GHZ * np.array(list(flat.values()))
assert np.ptp(flat_band) < np.ptp(band)

# ---------- absorption shares and rounding ----------
absorption = {}
for N in range(1, 62, 2):
    for s in (1, -1):
        nu = line(N, s)
        lower = B*N*(N+1) - GAM + 2*LAM/3 - nu
        thermal = np.exp(-KELVIN * lower / TEMPERATURE)
        net = -np.expm1(-KELVIN * nu / TEMPERATURE)
        absorption[N, s] = nu * net * thermal * strength(N, s)
total = sum(absorption.values())
share = {key: 100 * value / total for key, value in absorption.items()}
in_band = sum(v for k, v in share.items() if 50 < GHZ * line(*k) < 70)


def rounding(N, s):
    shifts = [line(N, s, B_=B + 5e-4), line(N, s, lam=LAM + 5e-4),
              line(N, s, gam=GAM + 5e-5)]
    return GHZ * sum(abs(value - line(N, s)) for value in shifts)


next_family = min((levels[N + 2, Jp][0] - levels[N, J][0], N, J, Jp)
                  for N in range(1, 22, 2) for J in (N-1, N, N+1)
                  for Jp in (N+1, N+2, N+3) if abs(J - Jp) <= 1)
nf, nf_N, nf_J, nf_Jp = next_family
nf_element = levels[nf_N, nf_J][1] @ SPIN_Z @ levels[nf_N + 2, nf_Jp][1]
assert abs(nf_element) > 1e-3                 # allowed through N mixing

# ---------- output ----------
print(f"B = {B:.3f}, lambda = {LAM:.3f}, gamma = {GAM:.4f} cm^-1")
print(f"b = B - gamma/2 = {b:.4f} cm^-1; b - lambda = {b-LAM:.4f} cm^-1")
print(f"1 cm^-1 = {GHZ:.7f} GHz; lambda = {GHZ*LAM:.3f} GHz")
for N, J in ((1, 0), (1, 1), (1, 2), (3, 2), (3, 3), (3, 4)):
    print(f"level N={N} J={J}: {levels[N, J][0]:.4f} cm^-1")
print(f"R(2) = {root(2, B, LAM, GAM):.5f} cm^-1")
print(f"weight of N=1 in lower J=2 level = {weight(2):.4f}")
print(f"Lines in GHz; share of same-N absorption at {TEMPERATURE:.0f} K")
print(" N   nu_plus  share%   nu_minus  share%")
for N in ODD:
    print(f"{N:2d} {GHZ*line(N, 1):9.3f} {share[N, 1]:7.2f}"
          f" {GHZ*line(N, -1):10.3f} {share[N, -1]:7.2f}")
print("Parts in GHz: first-order lambda, spin-rotation, mixing, sum")
for N, s in ((1, -1), (3, -1), (1, 1), (25, 1), (25, -1)):
    p = GHZ * np.array(parts(N, s))
    name = "plus" if s > 0 else "minus"
    print(f"N={N:2d} {name:5s}: {p[0]:8.3f} {p[1]:8.3f}"
          f" {p[2]:8.3f} {p.sum():8.3f}")
print("Large-N formula: nu_plus(1), nu_minus(3) = "
      f"{GHZ*asymptotic(1, 1):.3f}, {GHZ*asymptotic(3, -1):.3f} GHz")
print(f"Isolated line: {isolated:.4f} cm^-1 = {GHZ*isolated:.3f} GHz")
wrong = LAM + GAM/2 + B - abs(b - LAM)
print(f"False J=0 line from positive root: {GHZ*wrong:.3f} GHz")
print(f"Band without isolated line, N<=25: {band[0]:.3f}"
      f" to {band[-1]:.3f} GHz")
print(f"Band lines: {len(band)}; mean gap {np.diff(band).mean():.3f} GHz,"
      f" largest gap {np.diff(band).max():.3f} GHz")
print(f"Same band with gamma=0: {flat_band.min():.3f}"
      f" to {flat_band.max():.3f} GHz")
print(f"Share of same-N absorption in 50-70 GHz: {in_band:.2f} %")
print("Input rounding, nu_minus(1), nu_plus(1), nu_plus(25): "
      f"{rounding(1, -1):.3f}, {rounding(1, 1):.3f},"
      f" {rounding(25, 1):.3f} GHz")
print(f"Lowest Delta N=2 line: N={nf_N},J={nf_J} to N={nf_N+2},J={nf_Jp},"
      f" {GHZ*nf:.2f} GHz")
print("verified")
```

Printed output:

```
B = 1.438, lambda = 1.985, gamma = -0.0084 cm^-1
b = B - gamma/2 = 1.4422 cm^-1; b - lambda = -0.5428 cm^-1
1 cm^-1 = 29.9792458 GHz; lambda = 59.509 GHz
level N=1 J=0: 0.2461 cm^-1
level N=1 J=1: 4.2077 cm^-1
level N=1 J=2: 2.3308 cm^-1
level N=3 J=2: 16.5031 cm^-1
level N=3 J=3: 18.5877 cm^-1
level N=3 J=4: 16.6381 cm^-1
R(2) = 7.08613 cm^-1
weight of N=1 in lower J=2 level = 0.9808
Lines in GHz; share of same-N absorption at 300 K
 N   nu_plus  share%   nu_minus  share%
 1    56.269    1.45    118.766    5.28
 3    58.449    3.99     62.497    4.44
 5    59.591    5.89     60.317    6.00
 7    60.431    6.96     59.175    6.66
 9    61.143    7.17     58.335    6.52
11    61.788    6.65     57.623    5.77
13    62.394    5.64     56.978    4.70
15    62.976    4.43     56.371    3.54
17    63.540    3.23     55.790    2.49
19    64.093    2.20     55.226    1.63
21    64.637    1.40     54.673    1.00
23    65.174    0.84     54.129    0.58
25    65.706    0.47     53.592    0.31
Parts in GHz: first-order lambda, spin-rotation, mixing, sum
N= 1 minus:  119.018   -0.252   -0.000  118.766
N= 3 minus:   71.411   -0.755   -8.158   62.497
N= 1 plus :   47.607    0.504    8.158   56.269
N=25 plus :   58.386    6.547    0.773   65.706
N=25 minus:   60.723   -6.296   -0.836   53.592
Large-N formula: nu_plus(1), nu_minus(3) = 56.301, 62.464 GHz
Isolated line: 3.9616 cm^-1 = 118.766 GHz
False J=0 line from positive root: 86.220 GHz
Band without isolated line, N<=25: 53.592 to 65.706 GHz
Band lines: 25; mean gap 0.505 GHz, largest gap 0.726 GHz
Same band with gamma=0: 55.789 to 63.228 GHz
Share of same-N absorption in 50-70 GHz: 94.72 %
Input rounding, nu_minus(1), nu_plus(1), nu_plus(25): 0.031, 0.022, 0.054 GHz
Lowest Delta N=2 line: N=1,J=1 to N=3,J=2, 368.60 GHz
verified
```
